# Why the Lead-Broadening Density Misses Bound States and Their Occupation: verification in Python

```python
"""
Result under test: the lead-broadening density matrix
    rho_sc = (1/2 pi) int dE G (f_L Gamma_L + f_R Gamma_R) G^dagger
omits bound states. Each bound state b adds n_b phi_b phi_b^dagger, where phi_b
is its part in the central region, with norm squared Z_b < 1. Coherent dynamics
keeps n_b at its initial value; weak broadening of the leads gives an n_b that
depends on the ratio of the broadenings when f_L and f_R differ.

Model: chain with site energies +D (A sites) and -D (B sites), hopping t.
Central region: B, impurity, B, with inner bonds t_left and t_right.
G: retarded Green function of the central region; Gamma: lead broadening;
W_L, W_R: weights of a bound state in the leads. Hartree atomic units, one spin.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants

D, t = 0.03, 0.05
t_left, t_right = 0.03, 0.05
e_imp = -0.07
mu_L, mu_R, kT = 0.05, -0.05, 0.001
mu_eq = 0.02
band_top = np.sqrt(D**2 + 4*t**2)
H_C = np.array([[-D, -t_left, 0.0],
                [-t_left, e_imp, -t_right],
                [0.0, -t_right, -D]])


def fermi(E, mu):
    return expit((mu - E)/kT)


def surface_g(z):
    """Surface Green function of a semi-infinite lead that starts with an A site."""
    z = np.asarray(z, dtype=complex)
    w = (z - D)*(z + D)
    return (w - np.sqrt(w)*np.sqrt(w - 4*t**2))/(2*t**2*(z - D))


def green(E, eta_L=1e-18, eta_R=1e-18, eta_C=0.0):
    """G and the two broadenings; 1e-18 only selects the retarded branch."""
    E = np.atleast_1d(E)
    s_L = t**2*surface_g(E + 1j*eta_L)
    s_R = t**2*surface_g(E + 1j*eta_R)
    M = (E + 1j*eta_C)[:, None, None]*np.eye(3) - H_C
    M[:, 0, 0] -= s_L
    M[:, 2, 2] -= s_R
    return np.linalg.inv(M), -2*s_L.imag, -2*s_R.imag


def injected(E, weight_L, weight_R, **etas):
    """Density matrices injected from left and right, with quadrature weights."""
    G, gam_L, gam_R = green(E, **etas)
    parts = []
    for site, gam, weight in ((0, gam_L, weight_L), (2, gam_R, weight_R)):
        col = G[:, :, site]
        parts.append(np.einsum('e,ei,ej->ij', weight*gam/(2*np.pi), col, col.conj()))
    return parts


# ---- quadrature over both bands, smooth in the wave-number variable q
x, wx = np.polynomial.legendre.leggauss(500)
q = (x + 1)*np.pi/4
E_up = np.sqrt(D**2 + 4*t**2*np.sin(q)**2)
w_up = wx*np.pi/4*4*t**2*np.sin(q)*np.cos(q)/E_up
E_grid = np.concatenate([-E_up, E_up])
w_grid = np.concatenate([w_up, w_up])


# ---- bound states from the self-energy
def secular(E):
    S = t**2*surface_g(E).real
    return np.linalg.det(E*np.eye(3) - H_C - np.diag([S, 0.0, S]))


E_bound = []
for low, high in ((-0.3, -band_top), (-D, D), (band_top, 0.3)):
    scan = np.linspace(low + 1e-6, high - 1e-6, 500)
    values = [secular(E) for E in scan]
    for i in range(len(scan) - 1):
        if values[i]*values[i+1] < 0:
            E_bound.append(brentq(secular, scan[i], scan[i+1], xtol=1e-15, rtol=1e-14))
assert len(E_bound) == 2
assert E_bound[0] < -band_top and -D < E_bound[1] < D

phi, Z, W_L, W_R = [], [], [], []
for E_b in E_bound:
    S = t**2*surface_g(E_b).real
    vals, vecs = np.linalg.eigh(H_C + np.diag([S, 0.0, S]))
    u = vecs[:, np.argmin(abs(vals - E_b))]
    step = 1e-20                                  # complex-step derivative
    dS = t**2*float(surface_g(E_b + 1j*step).imag)/step
    z_b = 1/(1 - dS*(u[0]**2 + u[2]**2))
    phi.append(np.sqrt(z_b)*u)
    Z.append(z_b)
    W_L.append(-dS*z_b*u[0]**2)
    W_R.append(-dS*z_b*u[2]**2)
    _, gam_L, gam_R = green(E_b)
    assert max(abs(gam_L[0]), abs(gam_R[0])) < 1e-14

# ---- independent reference: a long finite chain
L = 700
N = 2*L + 3
device = np.arange(L, L + 3)
site_energy = np.where((np.arange(N) - L - 1) % 2 == 0, D, -D)
site_energy[L + 1] = e_imp
hop = -t*np.ones(N - 1)
hop[L], hop[L + 1] = -t_left, -t_right
H = np.diag(site_energy) + np.diag(hop, 1) + np.diag(hop, -1)
energies, V = np.linalg.eigh(H)
outside = (abs(energies) > band_top + 1e-8) | (abs(energies) < D - 1e-8)
assert outside.sum() == 2                         # no further bound or end states

Psi = []
for b, E_b in enumerate(E_bound):
    k = np.argmin(abs(energies - E_b))
    assert abs(energies[k] - E_b) < 1e-11
    psi = V[:, k]
    Psi.append(psi)
    phi[b] = phi[b]*np.sign(phi[b] @ psi[device])
    assert np.allclose(phi[b], psi[device], atol=1e-9)
    assert abs(W_L[b] - np.sum(psi[:L]**2)) < 1e-9
    assert abs(W_R[b] - np.sum(psi[L+3:]**2)) < 1e-9
Psi, phi = np.array(Psi), np.array(phi)

# ---- completeness in the central region
all_L, all_R = injected(E_grid, w_grid, w_grid)
assert np.allclose(all_L + all_R + phi.T @ phi, np.eye(3), atol=1e-8)

# ---- equilibrium density matrix
f_eq = fermi(E_grid, mu_eq)
eq_sc = sum(injected(E_grid, w_grid*f_eq, w_grid*f_eq))
eq_bound = sum(fermi(E_bound[b], mu_eq)*np.outer(phi[b], phi[b]) for b in range(2))
V_C = V[device]
eq_exact = (V_C*fermi(energies, mu_eq)) @ V_C.T
assert np.allclose(eq_sc + eq_bound, eq_exact, atol=1e-8)
assert np.trace(eq_exact - eq_sc).real > 0.5      # the omission is large

# ---- biased scattering part and current
f_L, f_R = fermi(E_grid, mu_L), fermi(E_grid, mu_R)
bias_sc = sum(injected(E_grid, w_grid*f_L, w_grid*f_R))
G, gam_L, gam_R = green(E_grid)
transmission = gam_L*gam_R*abs(G[:, 0, 2])**2
current = np.sum(w_grid*(f_L - f_R)*transmission)/(2*np.pi)
bond_current = 2*(H_C[1, 0]*bias_sc[0, 1]).imag
assert abs(current - bond_current) < 1e-10 and current > 1e-5

# ---- real-time evolution from separately filled leads, centre empty or full
rho0 = np.zeros((N, N))
for part, mu in ((slice(0, L), mu_L), (slice(L + 3, N), mu_R)):
    lead_e, lead_v = np.linalg.eigh(H[part, part])
    rho0[part, part] = (lead_v*fermi(lead_e, mu)) @ lead_v.T
R_empty = Psi @ rho0 @ Psi.T
R_full = R_empty + Psi[:, device] @ Psi[:, device].T
times = np.linspace(12000.0, 14000.0, 21)
assert times[-1] < 2*L/(band_top - D)             # before reflections return
deviation = 0.0
for time in times:
    U = (V_C*np.exp(-1j*energies*time)) @ V.T
    from_leads = U @ rho0 @ U.conj().T
    from_centre = U[:, device] @ U[:, device].conj().T
    A = phi.T*np.exp(-1j*np.array(E_bound)*time)
    for filling, R in ((0, R_empty), (1, R_full)):
        evolved = from_leads + filling*from_centre
        predicted = bias_sc + A @ R @ A.conj().T
        deviation = max(deviation, np.max(abs(evolved - predicted)))
assert deviation < 5e-3        # transients from the band edges decay as a power of time


# ---- narrow artificial broadening
def peak_shares(b, eta_L, eta_R, eta_C):
    """Occupation of bound state b supplied by a full left and a full right lead."""
    width = eta_L*W_L[b] + eta_R*W_R[b] + eta_C*Z[b]
    angle_max = np.arctan(0.005/width)
    angle = x*angle_max
    E = E_bound[b] + width*np.tan(angle)
    weight = wx*angle_max*width/np.cos(angle)**2
    left, right = injected(E, weight, weight, eta_L=eta_L, eta_R=eta_R, eta_C=eta_C)
    return np.trace(left).real/Z[b], np.trace(right).real/Z[b]


ratios = ((1, 1), (10, 1), (1, 10))
gap_occupation = []
for r_L, r_R in ratios:
    for scale in (1e-6, 1e-7):                    # the limit does not depend on the scale
        s_L, s_R = peak_shares(1, r_L*scale, r_R*scale, 0.0)
        expected = r_L*W_L[1]/(r_L*W_L[1] + r_R*W_R[1])
        assert abs(s_L - expected) < 2e-3         # finite width and finite energy range
        assert abs(s_L + s_R - 1) < 2e-3
    gap_occupation.append(s_L*fermi(E_bound[1], mu_L) + s_R*fermi(E_bound[1], mu_R))
recovered = []
for b in range(2):
    s_L, s_R = peak_shares(b, 1e-7, 1e-7, 1e-7)
    assert abs(s_L - W_L[b]) < 2e-3 and abs(s_R - W_R[b]) < 2e-3
    recovered.append(s_L + s_R)

# ---- output
print(f"Site energies +/-D: {D:.3f} hartree; lead hopping t: {t:.3f} hartree")
print(f"Impurity energy: {e_imp:.3f} hartree")
print(f"Inner bonds left, right: {t_left:.3f}, {t_right:.3f} hartree")
print(f"Chemical potentials left, right: {mu_L:.3f}, {mu_R:.3f} hartree")
print(f"Thermal energy kT: {kT:.4f} hartree")
print(f"Bands: +/-({D:.5f} to {band_top:.5f}) hartree")
for b, name in enumerate(("Deep state", "Gap state")):
    print(f"{name}: energy {E_bound[b]:.6f} hartree")
    print(f"{name}: central weight Z {Z[b]:.5f}")
    print(f"{name}: tail weights W_L, W_R {W_L[b]:.5f}, {W_R[b]:.5f}")
    print(f"{name}: f_L, f_R {fermi(E_bound[b], mu_L):.6f}, {fermi(E_bound[b], mu_R):.6f}")
print(f"Trace of scattering completeness in C: {np.trace(all_L + all_R).real:.5f} states")
print(f"Sum of Z: {sum(Z):.5f} states")
print(f"Equilibrium chemical potential: {mu_eq:.3f} hartree")
print(f"Equilibrium, lead-broadening count in C: {np.trace(eq_sc).real:.5f} electrons")
print(f"Equilibrium, full count in C: {np.trace(eq_exact):.5f} electrons")
N_sc = np.trace(bias_sc).real
print(f"Bias, lead-broadening count in C: {N_sc:.5f} electrons")
print(f"Bias, deep state full, gap state empty: {N_sc + Z[0]:.5f} electrons")
print(f"Bias, deep state full, gap state full: {N_sc + Z[0] + Z[1]:.5f} electrons")
for name, R in (("empty", R_empty), ("full", R_full)):
    print(f"Centre initially {name}: n_deep, n_gap {R[0, 0]:.5f}, {R[1, 1]:.5f}")
    mean = N_sc + R[0, 0]*Z[0] + R[1, 1]*Z[1]
    print(f"Centre initially {name}: late mean count in C {mean:.5f} electrons")
    amplitude = 2*abs(R[0, 1]*phi[0, 1]*phi[1, 1])
    print(f"Centre initially {name}: impurity-site oscillation amplitude {amplitude:.5f}")
period = 2*np.pi/(E_bound[1] - E_bound[0])
period_fs = period*physical_constants['atomic unit of time'][0]*1e15
print(f"Oscillation period: {period:.3f} atomic units = {period_fs:.4f} fs")
print(f"Time window tested: {times[0]:.0f} to {times[-1]:.0f} atomic units")
print(f"Finite chain: {N} sites")
print(f"Largest density-matrix deviation in that window: {deviation:.2e}")
for (r_L, r_R), n in zip(ratios, gap_occupation):
    print(f"Gap occupation for eta_L:eta_R = {r_L}:{r_R}: {n:.4f}")
print(f"Uniform eta, full leads, recovered deep occupation: {recovered[0]:.4f}")
print(f"Uniform eta, full leads, recovered gap occupation: {recovered[1]:.4f}")
current_uA = current*physical_constants['atomic unit of current'][0]*1e6
print(f"Steady current per spin: {current:.6f} atomic units = {current_uA:.3f} microampere")
print("OK")
```

It prints:

```
Site energies +/-D: 0.030 hartree; lead hopping t: 0.050 hartree
Impurity energy: -0.070 hartree
Inner bonds left, right: 0.030, 0.050 hartree
Chemical potentials left, right: 0.050, -0.050 hartree
Thermal energy kT: 0.0010 hartree
Bands: +/-(0.03000 to 0.10440) hartree
Deep state: energy -0.120032 hartree
Deep state: central weight Z 0.87531
Deep state: tail weights W_L, W_R 0.03301, 0.09168
Deep state: f_L, f_R 1.000000, 1.000000
Gap state: energy -0.006504 hartree
Gap state: central weight Z 0.65126
Gap state: tail weights W_L, W_R 0.09231, 0.25642
Gap state: f_L, f_R 1.000000, 0.000000
Trace of scattering completeness in C: 1.47343 states
Sum of Z: 1.52657 states
Equilibrium chemical potential: 0.020 hartree
Equilibrium, lead-broadening count in C: 0.98200 electrons
Equilibrium, full count in C: 2.50858 electrons
Bias, lead-broadening count in C: 0.88370 electrons
Bias, deep state full, gap state empty: 1.75901 electrons
Bias, deep state full, gap state full: 2.41027 electrons
Centre initially empty: n_deep, n_gap 0.09785, 0.10017
Centre initially empty: late mean count in C 1.03458 electrons
Centre initially empty: impurity-site oscillation amplitude 0.02551
Centre initially full: n_deep, n_gap 0.97316, 0.75143
Centre initially full: late mean count in C 2.22489 electrons
Centre initially full: impurity-site oscillation amplitude 0.04522
Oscillation period: 55.345 atomic units = 1.3387 fs
Time window tested: 12000 to 14000 atomic units
Finite chain: 1403 sites
Largest density-matrix deviation in that window: 4.26e-03
Gap occupation for eta_L:eta_R = 1:1: 0.2647
Gap occupation for eta_L:eta_R = 10:1: 0.7826
Gap occupation for eta_L:eta_R = 1:10: 0.0347
Uniform eta, full leads, recovered deep occupation: 0.1247
Uniform eta, full leads, recovered gap occupation: 0.3487
Steady current per spin: 0.002215 atomic units = 14.670 microampere
OK
```
